# Hydrogen absorption isotherms: choosing moves and run length in lattice-gas Monte Carlo: a program that tests the result

```python
"""Hydrogen absorption isotherm of a periodic 4 by 4 lattice gas.
Result under test: uniform single-site flips accepted with min(1, exp(-dOmega/kT))
reproduce the grand-canonical filling found by summing all 65536 states.
Omega = (e - mu) N - w B ; N = occupied sites, B = occupied neighbour pairs,
e = site free energy, mu = half the chemical potential of H2 gas, w = attraction.
Reduced symbols: x = (mu - e)/kT, K = w/kT. Energies in eV, pressures in Torr.
Material inputs are rough, illustrative values, not a fitted model of hydrogen in palladium.
"""
import numpy as np
import scipy.constants as sc
from scipy import sparse
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse.linalg import LinearOperator, cg, eigsh
from scipy.special import gammaln

rng = np.random.default_rng(20240)
kB = sc.k / sc.e
T = 600.0
kT = kB * T
e0, w, quantum, B_rot = -0.10, 0.08, 0.07, 0.0074
K = w / kT
M = 16

# ---------- gas reservoir and dissolved atom ----------
mass = 2 * (sc.m_p + sc.m_e)
Lam = sc.h / np.sqrt(2 * np.pi * mass * sc.k * T)
J = np.arange(60)
spin_weight = np.where(J % 2 == 1, 3, 1) / 4
q_rot = np.sum(spin_weight * (2 * J + 1) * np.exp(-B_rot * J * (J + 1) / kT))
p0 = sc.k * T / Lam**3 * q_rot / sc.torr
site = e0 + 3 * kT * np.log(1 - np.exp(-quantum / kT))

box = 100e-10
levels = np.arange(1, 6000)
box_sum = np.exp(-(sc.h * levels / box)**2 / (8 * mass * sc.k * T)).sum()
assert abs(box_sum - (box / Lam - 0.5)) < 1e-6
assert abs(q_rot / (kT / (2 * B_rot) + 1 / 6) - 1) < 0.01
vib_sum = np.exp(-quantum * np.arange(400) / kT).sum()
assert abs(e0 - 3 * kT * np.log(vib_sum) - site) < 1e-12


def x_of_p(p):
    return 0.5 * np.log(p / p0) - site / kT


def p_of_x(x):
    return p0 * np.exp(2 * (x + site / kT))


# ---------- all 65536 states ----------
S = 2**M
states = np.arange(S)
bits = (states[:, None] >> np.arange(M)) & 1
row, col = np.divmod(np.arange(M), 4)
nb = np.stack([4 * ((row + 1) % 4) + col, 4 * ((row - 1) % 4) + col,
               4 * row + (col + 1) % 4, 4 * row + (col - 1) % 4], axis=1)
neigh = sum(bits[:, nb[:, d]] for d in range(4))
N = bits.sum(1)
B = (bits * neigh).sum(1) // 2
flipped = states[:, None] ^ (1 << np.arange(M))
counts = np.bincount(N * 33 + B, minlength=17 * 33).reshape(17, 33)
Ng, Bg = np.arange(17)[:, None], np.arange(33)[None, :]
assert counts.sum() == 65536


def exact(x, K):
    """Filling and variance of N from the complete enumeration."""
    a = x * Ng + K * Bg
    g = counts * np.exp(a - a.max())
    g = g / g.sum()
    mean = (g * Ng).sum()
    return mean / M, (g * (Ng - mean)**2).sum()


def boltzmann(x, K):
    a = x * N + K * B
    g = np.exp(a - a.max())
    return g / g.sum()


def row_matrix(L, x, K):
    """Symmetric transfer matrix between rows of length L."""
    b = ((np.arange(2**L)[:, None] >> np.arange(L)) & 1).astype(float)
    n = b.sum(1)
    h = x * n + K * (b * np.roll(b, 1, axis=1)).sum(1)
    return np.exp(0.5 * (h[:, None] + h[None, :]) + K * (b @ b.T)), n


def torus_filling(L, x, K):
    t, n = row_matrix(L, x, K)
    power = np.linalg.matrix_power(t / np.linalg.norm(t, 2), L)
    return (n * np.diag(power)).sum() / (L * np.trace(power))


x_half = -2 * K
p_half = p_of_x(x_half)
pressures = np.array([500, 2000, 5000, 8000, p_half, 20000, 32000, 80000.0])
xs = x_of_p(pressures)
theta, var_N = np.array([exact(x, K) for x in xs]).T
for x, th in zip(xs, theta):
    assert abs(torus_filling(4, x, K) - th) < 1e-9
for d in (0.1, 0.7, 2.0):
    assert abs(exact(x_half + d, K)[0] + exact(x_half - d, K)[0] - 1) < 1e-12
for p, v in zip(pressures, var_N):
    up, dn = exact(x_of_p(p * 1.0001), K)[0], exact(x_of_p(p / 1.0001), K)[0]
    assert abs((up - dn) / (2 * np.log(1.0001)) / (v / (2 * M)) - 1) < 1e-5

# Dilute limit: square-root law and its first correction.
z = np.exp(-12.0)
bend = 4 * (np.exp(K) - 1) - 1
assert abs((exact(-12.0, K)[0] / z - 1) / z / bend - 1) < 0.01
z10 = 0.1 / bend
p10 = p_of_x(np.log(z10))
excess10 = exact(np.log(z10), K)[0] / z10 - 1

# Closed box: a million molecules share atoms with eight separate lattices.
p_test = 8000.0
molecules = 1.0e6
r = np.sqrt(p_test / p0)
one = (counts * np.exp(K * Bg)).sum(1) * np.exp(-site / kT * np.arange(17)) * r**np.arange(17)
many = np.array([1.0])
for _ in range(8):
    many = np.convolve(many, one)
n_abs = np.arange(0, 8 * M + 1, 2)
log_gas = (-n_abs / 2 * np.log(molecules * p0 / p_test) - n_abs * np.log(r)
           + gammaln(molecules + 1) - gammaln(molecules - n_abs / 2 + 1))
closed = many[n_abs] * np.exp(log_gas)
theta_closed = (closed * n_abs).sum() / closed.sum() / (8 * M)
assert abs(theta_closed - exact(x_of_p(p_test), K)[0]) < 1e-3

# ---------- the complete transition matrix ----------


def local_ratio(x, K):
    return np.exp((1 - 2 * bits) * (x + K * neigh))


def kernel(ratio, proposal):
    rate = proposal * np.minimum(1, ratio)
    off = sparse.csr_matrix((rate.ravel(), flipped.ravel(), np.arange(0, S * M + 1, M)),
                            shape=(S, S))
    return off + sparse.diags(1 - rate.sum(1))


uniform = np.full((S, M), 1 / M)
x_test = x_of_p(p_test)
full_log = x_test * N + K * B
assert np.allclose(full_log[flipped] - full_log[:, None], np.log(local_ratio(x_test, K)))
pi_test = boltzmann(x_test, K)
assert np.abs(kernel(local_ratio(x_test, K), uniform).T @ pi_test - pi_test).sum() < 1e-11

# Choosing insertion or deletion first needs a counting factor.
choose = np.where(bits == 1, 0.5 / np.maximum(N, 1)[:, None],
                  0.5 / np.maximum(M - N, 1)[:, None])
factor = np.where(bits == 1, (N / (M - N + 1))[:, None], ((M - N) / (N + 1))[:, None])
good = kernel(local_ratio(x_test, K) * factor, choose)
assert np.abs(good.T @ pi_test - pi_test).sum() < 1e-11
bad = kernel(local_ratio(x_test, K), choose)
pi_bad = pi_test * np.exp(gammaln(N + 1) + gammaln(M - N + 1) - gammaln(M + 1))
pi_bad /= pi_bad.sum()
assert np.abs(bad.T @ pi_bad - pi_bad).sum() < 1e-11
theta_bad = (pi_bad * N).sum() / M
assert abs(theta_bad - exact(x_test, K)[0]) > 0.01

# With no energy differences every flip is accepted and parity alternates.
parity = 1.0 - 2 * (N % 2)
assert np.allclose(kernel(local_ratio(0, 0), uniform) @ parity, -parity)


def symmetric_kernel(x, K):
    root = np.sqrt(boltzmann(x, K))
    P = kernel(local_ratio(x, K), uniform)
    return sparse.diags(root) @ P @ sparse.diags(1 / root), root


def relaxation_steps(x, K):
    A, root = symmetric_kernel(x, K)
    op = LinearOperator((S, S), matvec=lambda v: A @ v - root * (root @ v), dtype=float)
    start = root * (N - 8) + 1e-3 * rng.standard_normal(S) / np.sqrt(S)
    lam = eigsh(op, k=1, which='LA', tol=1e-9, v0=start, return_eigenvectors=False)[0]
    return -1 / np.log(lam)


tau = relaxation_steps(x_half, K)
kT_room = kB * 300.0
tau_room = relaxation_steps(-2 * w / kT_room, w / kT_room)
assert tau_room > tau

A, root = symmetric_kernel(x_half, K)
f = root * (N / M - 0.5)
op = LinearOperator((S, S), matvec=lambda v: v - A @ v + root * (root @ v), dtype=float)
solution, info = cg(op, f)
assert info == 0
asymptotic_var = 2 * f @ solution - f @ f

# ---------- grand-canonical Monte Carlo with local energies ----------
chains, measured = 400, 20000
burn = int(np.ceil(10 * tau))
points = len(xs)
R = points * chains
accept = np.array([[[min(1.0, np.exp((1 - 2 * n) * (x + K * k))) for k in range(5)]
                    for n in range(2)] for x in xs]).ravel()
offset = np.repeat(np.arange(points) * 10, chains)
occ = np.repeat(np.arange(R) % 2, M)
base = np.arange(R) * M
number = occ.reshape(R, M).sum(1)
sum1, sum2 = np.zeros(R), np.zeros(R)
n0, n1, n2, n3 = nb.T.copy()
for step in range(burn + measured):
    s = rng.integers(0, M, R)
    here = base + s
    n = occ[here]
    k = occ[base + n0[s]] + occ[base + n1[s]] + occ[base + n2[s]] + occ[base + n3[s]]
    yes = rng.random(R) < accept[offset + 5 * n + k]
    occ[here] = n ^ yes
    number += yes * (1 - 2 * n)
    if step >= burn:
        sum1 += number
        sum2 += number * number
assert np.array_equal(number, occ.reshape(R, M).sum(1))
chain_mean = (sum1 / measured / M).reshape(points, chains)
chain_sq = (sum2 / measured).reshape(points, chains)
mc = chain_mean.mean(1)
mc_err = chain_mean.std(1, ddof=1) / np.sqrt(chains)
sq_err = chain_sq.std(1, ddof=1) / np.sqrt(chains)
score = (mc - theta) / mc_err
score_sq = (chain_sq.mean(1) - (var_N + (M * theta)**2)) / sq_err
# Four standard errors: rare for any one of the sixteen comparisons.
assert np.abs(score).max() < 4 and np.abs(score_sq).max() < 4
predicted_err = np.sqrt(asymptotic_var / measured / chains)
# The scatter of 400 chains fixes a standard error to a few per cent.
assert abs(mc_err[4] / predicted_err - 1) < 0.2

# ---------- sizes of neglected effects ----------
sizes = (4, 6, 8, 10)
h = 1e-3
slopes = [(torus_filling(L, x_half + h, K) - torus_filling(L, x_half - h, K)) / (4 * h)
          for L in sizes]
assert abs(slopes[0] / (var_N[4] / (2 * M)) - 1) < 1e-3
theta_big = torus_filling(10, x_test, K)


def strip_gap(L, t):
    ev = np.linalg.eigvalsh(row_matrix(L, -2 / t, 1 / t)[0])
    return L * np.log(ev[-1] / ev[-2])


t_c = brentq(lambda t: strip_gap(8, t) - strip_gap(6, t), 0.5, 0.65)
assert abs(t_c * 2 * np.log(1 + np.sqrt(2)) - 1) < 0.01
T_c = t_c * w / kB

# Same total coupling spread over all sites: mean-field limit.
m = brentq(lambda y: np.tanh(K * y) - y, 0.1, 1.0)
th_s = (1 - np.sqrt(1 - 1 / K)) / 2
x_up = np.log(th_s / (1 - th_s)) - 4 * K * th_s
x_down = 2 * x_half - x_up
big = 8000
nn = np.arange(big + 1)
log_count = (gammaln(big + 1) - gammaln(nn + 1) - gammaln(big - nn + 1)
             + 4 * K / (big - 1) * nn * (nn - 1) / 2)
low_peak = np.argmax((log_count + x_half * nn)[:big // 2]) / big
assert abs(low_peak - (1 - m) / 2) < 2e-3
assert abs((-np.diff(log_count))[:big // 2].max() - x_up) < 5e-3

# Gas non-ideality from a rough Lennard-Jones pair potential.
sigma, depth = 2.9, 0.0032


def mayer(d):
    u = 4 * depth * ((sigma / d)**12 - (sigma / d)**6)
    return (np.exp(-u / kT) - 1) * d * d


B2 = -2 * np.pi * (quad(mayer, 0.05, 4, limit=200)[0] + quad(mayer, 4, 80, limit=200)[0])
ln_fug = B2 * 1e-30 * p_half * sc.torr / (sc.k * T)

# Tunnelling band in a cosine potential with the same site frequency.
hop = 2.8
h2_2m = sc.hbar**2 / (2 * sc.m_p) / sc.e * 1e20
V0 = quantum**2 / (2 * h2_2m) * hop**2 / (2 * np.pi**2)
g = np.arange(-25, 26)


def lowest(q):
    H = np.diag(h2_2m * (2 * np.pi / hop)**2 * (g + q)**2 + V0 / 2)
    H += -V0 / 4 * (np.eye(51, k=1) + np.eye(51, k=-1))
    return np.linalg.eigvalsh(H)[0]


band = lowest(0.5) - lowest(0.0)
assert 0 < band < 0.01 * kT
x_07 = brentq(lambda x: exact(x, K)[0] - 0.7, x_half, x_half + 5)
rise = kT * (xs[-1] - x_07)

# ---------- printed results ----------
print(f"temperature {T:.0f} K, kT {kT:.5f} eV")
print(f"site ground level e0 {e0:.2f} eV, attraction w {w:.2f} eV, K = w/kT {K:.4f}")
print(f"site vibration quantum {quantum:.2f} eV, H2 rotational constant {B_rot:.4f} eV")
print(f"H2 thermal wavelength {Lam*1e10:.4f} angstrom, q_rot {q_rot:.4f}")
print(f"pressure prefactor p0 {p0:.4e} Torr, site free energy e {site:.5f} eV")
print(f"half filling: mu {site-2*w:.5f} eV, x {x_half:.4f}")
print(f"half-filling pressure {p_half:.0f} Torr = {p_half*sc.torr/1e5:.2f} bar")
print(f"states {counts.sum()}, chains per pressure {chains}, measured steps {measured}")
print(f"relaxation time at half filling {tau:.1f} steps = {tau/M:.1f} sweeps, burn-in {burn} steps")
print("pressure/Torr   x   exact filling   sampled filling   standard error   score")
for i in range(points):
    print(f"{pressures[i]:8.0f} {xs[i]:8.4f} {theta[i]:9.5f} {mc[i]:9.5f} {mc_err[i]:9.5f} {score[i]:6.2f}")
print(f"largest score for mean of N squared {np.abs(score_sq).max():.2f}")
print(f"half filling: Var(N) {var_N[4]:.3f}, predicted standard error {predicted_err:.5f}")
print(f"closed-box filling at {p_test:.0f} Torr {theta_closed:.5f}")
print(f"insert/delete without counting factor at {p_test:.0f} Torr: filling {theta_bad:.5f}")
print(f"coefficient of z squared {bend:.3f}; first correction 10 percent at {p10:.1f} Torr")
print(f"full excess over square-root law there {100*excess10:.2f} percent")
for L, slope in zip(sizes, slopes):
    print(f"slope d(filling)/d(ln p) at half filling, {L} by {L}: {slope:.4f}")
print(f"filling at {p_test:.0f} Torr on 10 by 10 lattice {theta_big:.5f}")
print(f"square-lattice critical temperature from strips 6 and 8: {T_c:.1f} K")
print(f"mean-field critical temperature {w/kB:.1f} K")
print(f"mean-field coexisting fillings {(1-m)/2:.4f} and {(1+m)/2:.4f}")
print(f"mean-field spinodals: uptake {p_of_x(x_up):.0f} Torr, release {p_of_x(x_down):.0f} Torr")
print(f"relaxation time at 300 K, half filling {tau_room:.3e} steps = {tau_room/M:.3e} sweeps")
print(f"Lennard-Jones inputs: sigma {sigma:.1f} angstrom, depth {depth:.4f} eV")
print(f"H2 second virial coefficient {B2:.2f} angstrom^3, ln fugacity coefficient {ln_fug:.5f}")
print(f"filling shift of the enumerated lattice from gas non-ideality at half filling {slopes[0]*ln_fug:.5f}")
print(f"H2 vibrational excitation factor for rough quantum 0.52 eV: {np.exp(-0.52/kT):.2e}")
print(f"tunnelling: hop {hop:.1f} angstrom, barrier {V0:.3f} eV, bandwidth {band:.2e} eV")
print(f"pressure factor for a 0.01 eV site-energy error {np.exp(0.02/kT):.3f}")
print(f"site-energy rise holding filling 0.7 on the enumerated lattice at {pressures[-1]:.0f} Torr: {rise:.4f} eV")
print("all good")
```

Output:

```
temperature 600 K, kT 0.05170 eV
site ground level e0 -0.10 eV, attraction w 0.08 eV, K = w/kT 1.5473
site vibration quantum 0.07 eV, H2 rotational constant 0.0074 eV
H2 thermal wavelength 0.5020 angstrom, q_rot 3.6651
pressure prefactor p0 1.8000e+09 Torr, site free energy e -0.14634 eV
half filling: mu -0.30634 eV, x -3.0945
half-filling pressure 12854 Torr = 17.14 bar
states 65536, chains per pressure 400, measured steps 20000
relaxation time at half filling 358.1 steps = 22.4 sweeps, burn-in 3581 steps
pressure/Torr   x   exact filling   sampled filling   standard error   score
     500  -4.7179   0.01021   0.01016   0.00006  -0.92
    2000  -4.0248   0.02414   0.02416   0.00011   0.19
    5000  -3.5666   0.05250   0.05272   0.00033   0.66
    8000  -3.3316   0.12042   0.12107   0.00138   0.48
   12854  -3.0945   0.50000   0.50020   0.00374   0.05
   20000  -2.8735   0.86878   0.86844   0.00155  -0.22
   32000  -2.6385   0.94544   0.94567   0.00033   0.69
   80000  -2.1803   0.97532   0.97540   0.00011   0.78
largest score for mean of N squared 0.86
half filling: Var(N) 39.408, predicted standard error 0.00370
closed-box filling at 8000 Torr 0.12041
insert/delete without counting factor at 8000 Torr: filling 0.02495
coefficient of z squared 13.794; first correction 10 percent at 329.2 Torr
full excess over square-root law there 11.26 percent
slope d(filling)/d(ln p) at half filling, 4 by 4: 1.2315
slope d(filling)/d(ln p) at half filling, 6 by 6: 2.1211
slope d(filling)/d(ln p) at half filling, 8 by 8: 2.9094
slope d(filling)/d(ln p) at half filling, 10 by 10: 3.5283
filling at 8000 Torr on 10 by 10 lattice 0.08481
square-lattice critical temperature from strips 6 and 8: 528.0 K
mean-field critical temperature 928.4 K
mean-field coexisting fillings 0.0625 and 0.9375
mean-field spinodals: uptake 32939 Torr, release 5016 Torr
relaxation time at 300 K, half filling 1.011e+06 steps = 6.322e+04 sweeps
Lennard-Jones inputs: sigma 2.9 angstrom, depth 0.0032 eV
H2 second virial coefficient 26.35 angstrom^3, ln fugacity coefficient 0.00545
filling shift of the enumerated lattice from gas non-ideality at half filling 0.00671
H2 vibrational excitation factor for rough quantum 0.52 eV: 4.29e-05
tunnelling: hop 2.8 angstrom, barrier 0.469 eV, bandwidth 2.57e-12 eV
pressure factor for a 0.01 eV site-energy error 1.472
site-energy rise holding filling 0.7 on the enumerated lattice at 80000 Torr: 0.0427 eV
all good
```
